# Correcting MOS Doping Profiles for Interface-State Stretch-Out: a program that tests the result

```python
"""Doping from a slow MOS C-V sweep, corrected for interface-state stretch-out.

Result under test (capacitances per unit area, p-type silicon):
    N(W) = N_app * (1 - Clf/Cox) / (1 - Chf/Cox)
    N_app = 2 / (q eps_s d(1/Chf^2)/dVG),   W = eps_s (1/Chf - 1/Cox)
Chf: high-frequency capacitance, interface charge frozen at the ac signal
Clf: dQG/dVG along the same slow sweep, QG the gate charge
Cox: oxide capacitance, W: depletion width, N: acceptor density
psi: surface potential relative to the bulk, VG: gate voltage up to a constant
Internal units: cm, V, C, F, s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded

q = const.e
eps0 = const.epsilon_0 / 100.0
eps_s, eps_ox = 11.7 * eps0, 3.9 * eps0
temperature = 300.0
vt = const.k * temperature / q
nm = 1e-7

# Round parameters of the example
t_ox = 10 * nm
n_bulk = 1e17
surface_loss, loss_length = 0.4, 60 * nm
n_i = 1e10
d_mid, d_width = 6e11, 0.3
sweep_rate = 0.05
frequency = 1e6
cross_section, v_thermal = 1e-16, 1e7
c_ox = eps_ox / t_ox
psi_mid = vt * np.log(n_bulk / n_i)


def doping(x):
    return n_bulk * (1 - surface_loss * np.exp(-x / loss_length))


def trap_density(psi):
    return d_mid * (1 + ((psi - psi_mid) / d_width) ** 2)


def trap_charge(psi):
    """Gate charge balancing the traps, up to a constant."""
    return q * d_mid * (psi + (psi - psi_mid) ** 3 / (3 * d_width ** 2))


def recover(vg, qg, chf, cox=c_ox, clf_gain=1.0):
    """Apply the extraction to sampled curves of one sweep."""
    slope = CubicSpline(vg, 1 / chf ** 2)(vg, 1)
    clf = clf_gain * CubicSpline(vg, qg)(vg, 1)
    n_app = 2 / (q * eps_s * slope)
    factor = (1 - clf / cox) / (1 - chf / cox)
    return n_app, factor, n_app * factor, clf


# ---- Depletion model built from the charge and potential integrals ----
w_all = np.arange(15, 150.01, 0.25) * nm
q_dep = np.array([q * quad(doping, 0, w)[0] for w in w_all])
psi_dep = np.array([q / eps_s * quad(lambda x: x * doping(x), 0, w)[0]
                    for w in w_all])
keep = w_all <= 110.01 * nm
w, psi_w = w_all[keep], psi_dep[keep]
cs_w = eps_s / w
chf_w = 1 / (1 / c_ox + 1 / cs_w)
inner = slice(8, -8)

qg_w = q_dep[keep] + trap_charge(psi_w)
vg_w = psi_w + qg_w / c_ox
app_w, _, cor_w, clf_eq = recover(vg_w, qg_w, chf_w)
err_dep = np.max(np.abs(cor_w / doping(w) - 1)[inner])
assert err_dep < 1e-3
over_formula = 1 + q * trap_density(psi_w) / (c_ox + cs_w)
err_over = np.max(np.abs(app_w / doping(w) / over_formula - 1)[inner])
assert err_over < 1e-3

# An inversion sheet of zero thickness added at the interface
qg_sheet = qg_w + 2e-8 * np.exp((psi_w - 0.8) / vt)
vg_sheet = psi_w + qg_sheet / c_ox
cor_sheet = recover(vg_sheet, qg_sheet, chf_w)[2]
err_sheet = np.max(np.abs(cor_sheet / doping(w) - 1)[inner])
assert err_sheet < 3e-3

# ---- Sweep in which the traps lag behind equilibrium ----
lag_time, fast_rate = 1.0, 0.5
drive = psi_dep + q_dep / c_ox
psi_of_drive = CubicSpline(drive, psi_dep)
w_of_drive = CubicSpline(drive, w_all)
charge_of_w = CubicSpline(w_all, q_dep)
v_end = np.interp(90 * nm, w, vg_w)
v_lag = np.linspace(vg_w[0], v_end, 400)


def trap_rate(v, charge):
    psi = psi_of_drive(v - charge / c_ox)
    return (trap_charge(psi) - charge) / (lag_time * fast_rate)


lag = solve_ivp(trap_rate, (v_lag[0], v_lag[-1]), [trap_charge(psi_w[0])],
                t_eval=v_lag, method="DOP853", rtol=1e-10, atol=1e-17,
                max_step=0.01)
assert lag.success
w_lag = w_of_drive(v_lag - lag.y[0] / c_ox)
qg_lag = charge_of_w(w_lag) + lag.y[0]
chf_lag = 1 / (1 / c_ox + w_lag / eps_s)
app_lag, _, cor_lag, _ = recover(v_lag, qg_lag, chf_lag)
err_lag = np.max(np.abs(cor_lag / doping(w_lag) - 1)[inner])
assert err_lag < 3e-3
clf_other = np.interp(w_lag, w, clf_eq)
mixed = app_lag * (1 - clf_other / c_ox) / (1 - chf_lag / c_ox)
covered = (w_lag > w[8]) & (w_lag < w[-8])
err_mixed = np.max(np.abs(mixed / doping(w_lag) - 1)[covered])
assert err_mixed > 0.05


# ---- Full Poisson equation with mobile holes and electrons ----
def poisson_sweep(profile, psi_values):
    """Return surface charge, frozen-electron Cs, surface hole and electron
    densities for each imposed surface potential."""
    step = 0.25 * nm
    x = np.arange(0, 500.01 * nm, step)
    acceptors = profile(x)
    scale = step ** 2 * q / (eps_s * vt)
    phi = -np.log(acceptors / n_bulk)
    phi[-1] = 0.0
    band = np.ones((3, x.size - 2))
    rows = []
    for psi in psi_values:
        phi[0] = psi / vt
        for _ in range(100):
            holes = n_bulk * np.exp(-phi)
            electrons = n_i ** 2 / n_bulk * np.exp(phi)
            residual = (phi[:-2] - 2 * phi[1:-1] + phi[2:]
                        + scale * (holes - electrons - acceptors)[1:-1])
            band[1] = -2 - scale * (holes + electrons)[1:-1]
            change = solve_banded((1, 1), band, -residual)
            phi[1:-1] += np.clip(change, -2, 2)
            if np.max(np.abs(change)) < 1e-8:
                break
        else:
            raise RuntimeError("Poisson iteration did not converge")
        holes = n_bulk * np.exp(-phi)
        electrons = n_i ** 2 / n_bulk * np.exp(phi)
        rho0 = q * (holes[0] - electrons[0] - acceptors[0])
        charge = eps_s * vt * (phi[0] - phi[1]) / step - rho0 * step / 2
        # Small-signal response: holes move, electrons stay frozen
        band[1] = -2 - scale * holes[1:-1]
        source = np.zeros(x.size - 2)
        source[0] = -1.0
        response = solve_banded((1, 1), band, source)
        cs = (eps_s * (1 - response[0]) / step
              + q * holes[0] / vt * step / 2)
        rows.append((charge, cs, holes[0], electrons[0]))
    return np.array(rows).T


psi = np.arange(0.02, 0.8801, 0.01)


def at(value):
    return int(np.argmin(np.abs(psi - value)))


# Solver check: first integral of the equation for uniform doping
uniform = poisson_sweep(lambda x: np.full_like(x, n_bulk), psi)
u = psi / vt
first_integral = np.sqrt(2 * q * eps_s * n_bulk * vt * (
    u - 1 + np.exp(-u) + (n_i / n_bulk) ** 2 * (np.exp(u) - u - 1)))
err_solver = np.max(np.abs(uniform[0] / first_integral - 1))
assert err_solver < 5e-3

q_semi, cs, p_surf, n_surf = poisson_sweep(doping, psi)
qg = q_semi + trap_charge(psi) - trap_charge(0.0)
vg = psi + qg / c_ox
chf = 1 / (1 / c_ox + 1 / cs)
n_app, factor, n_cor, clf = recover(vg, qg, chf)
width = eps_s * (1 / chf - 1 / c_ox)
n_true = doping(width)
window = (psi > 0.195) & (psi < 0.655)
err_full = np.max(np.abs(n_cor / n_true - 1)[window])
over_min = np.min((n_app / n_true - 1)[window])
over_max = np.max((n_app / n_true - 1)[window])
assert err_full < 0.04
assert over_min > 0.15

# ---- Size of neglected effects ----
# Continuum of traps that partly follows the high-frequency signal; estimate
# that gives every responding state the trap density at the Fermi level, which
# understates the shifts where the density varies with energy
omega = 2 * np.pi * frequency
tau = 1 / (cross_section * v_thermal * (p_surf + n_surf))
wt = omega * tau
c_it = q * trap_density(psi)
c_inner = cs + c_it * (np.arctan(wt) - 0.5j * np.log1p(wt ** 2)) / wt
chf_traps = np.real(1 / (1 / c_ox + 1 / c_inner))
n_traps = recover(vg, qg, chf_traps)[2]

# Oxide capacitance read in accumulation, hole layer centred 1 nm deep
centroid = 1 * nm
c_ox_read = 1 / (1 / c_ox + centroid / eps_s)
n_cox = recover(vg, qg, chf, cox=c_ox_read)[2]
w_cox = eps_s * (1 / chf - 1 / c_ox_read)
n_gain = recover(vg, qg, chf, clf_gain=1.01)[2]

# Tunnelling through the trapezoidal barrier at the end of the window (SI)
k_end, k = at(0.65), at(0.40)
v_ox = qg[k_end] / c_ox
field = v_ox / (t_ox / 100)
barrier, mass = 3.1 * q, 0.42 * const.m_e
exponent = (4 * np.sqrt(2 * mass) / (3 * const.hbar * q * field)
            * (barrier ** 1.5 - (barrier - q * v_ox) ** 1.5))
log_j = (np.log10(q ** 3 * field ** 2 / (8 * np.pi * const.h * barrier) / 1e4)
         - exponent / np.log(10))
j_disp = sweep_rate * clf[k_end]
assert log_j < np.log10(j_disp) - 3
n_valence = 3e19
degeneracy = n_bulk / n_valence / 2 ** 1.5
debye = np.sqrt(eps_s * vt / (q * n_bulk))
dwell = vt / (sweep_rate * (1 - clf[k] / c_ox))

# ---- Printed numbers ----
print(f"Temperature {temperature:.0f} K, thermal voltage {vt:.5f} V")
print(f"Oxide {t_ox/nm:.1f} nm, Cox {c_ox*1e6:.4f} uF/cm2")
print(f"Relative permittivity: Si {eps_s/eps0:.1f}, oxide {eps_ox/eps0:.1f}")
print(f"Bulk doping {n_bulk:.2e} cm^-3, ni {n_i:.1e} cm^-3")
print(f"Surface loss {surface_loss:.2f}, decay {loss_length/nm:.0f} nm")
print(f"Dit minimum {d_mid:.1e} /cm2/eV at psi {psi_mid:.3f} V")
print(f"Dit doubles {d_width:.2f} V away from its minimum")
print(f"Sweep {sweep_rate:.3f} V/s, test signal {frequency/1e6:.1f} MHz")
print("Depletion-model tests, largest relative error:")
print(f"  corrected doping {err_dep:.1e}")
print(f"  overestimate 1+Cit/(Cox+Cs) {err_over:.1e}")
print(f"  with inversion sheet {err_sheet:.1e}")
print(f"Lagging traps: time {lag_time:.1f} s, sweep {fast_rate:.1f} V/s")
print(f"  Clf of same sweep, largest error {err_lag:.1e}")
print(f"  Clf of equilibrium sweep, largest error {100*err_mixed:.1f} %")
print(f"Poisson solver against first integral: {err_solver:.1e}")
print(f"Worked point, psi = {psi[k]:.2f} V (full Poisson):")
print(f"  VG above zero-charge reference {vg[k]:.4f} V")
print(f"  Chf {chf[k]*1e6:.5f}, Clf {clf[k]*1e6:.5f} uF/cm2")
print(f"  Cs {cs[k]*1e6:.5f}, Cit {c_it[k]*1e6:.5f} uF/cm2")
print(f"  Dit {trap_density(psi[k]):.3e} /cm2/eV")
print(f"  d(1/Chf^2)/dVG {2/(q*eps_s*n_app[k])*1e-12:.3f} cm4/uF2/V")
print(f"  1-Clf/Cox {1-clf[k]/c_ox:.5f}, 1-Chf/Cox {1-chf[k]/c_ox:.5f}")
print(f"  factor {factor[k]:.5f}, W {width[k]/nm:.2f} nm")
print(f"  N_app {n_app[k]:.4e}, corrected {n_cor[k]:.4e} cm^-3")
print(f"  true N(W) {n_true[k]:.4e} cm^-3")
print("psi V | W nm | factor | N_app, N_corr, N_true in 1e17 cm^-3")
for value in (0.08, 0.20, 0.30, 0.40, 0.50, 0.60, 0.85):
    i = at(value)
    print(f"  {psi[i]:.2f} | {width[i]/nm:6.2f} | {factor[i]:.4f} | "
          f"{n_app[i]/1e17:.4f} {n_cor[i]/1e17:.4f} {n_true[i]/1e17:.4f}")
print("Window psi 0.20 to 0.65 V:")
print(f"  largest corrected error {100*err_full:.2f} %")
print(f"  uncorrected excess {100*over_min:.1f} to {100*over_max:.1f} %")
print(f"Trap cross section {cross_section:.0e} cm2, v {v_thermal:.0e} cm/s")
print("Trap response at test frequency, Dit at Fermi level: psi, omega*tau, shifts of Chf, N")
for value in (0.20, 0.25, 0.30, 0.40):
    i = at(value)
    print(f"  {psi[i]:.2f} V, {wt[i]:.2e}, "
          f"{100*(chf_traps[i]/chf[i]-1):.3f} %, "
          f"{100*(n_traps[i]/n_cor[i]-1):.2f} %")
print(f"At worked point: trap time {tau[k]:.2e} s, dwell per kT {dwell:.2f} s")
print(f"Cox read with {centroid/nm:.1f} nm hole layer: "
      f"{100*(c_ox_read/c_ox-1):.2f} %")
print(f"  shifts N by {100*(n_cox[k]/n_cor[k]-1):.2f} %, "
      f"W by {(w_cox[k]-width[k])/nm:.2f} nm")
print(f"Clf gain +1 % shifts N by {100*(n_gain[k]/n_cor[k]-1):.2f} %")
print(f"Oxide field at psi 0.65 V (zero-charge reference): {field/1e8:.3f} MV/cm")
print(f"  log10 tunnel current in A/cm2, rough estimate: {log_j:.1f}")
print(f"  displacement current {j_disp:.2e} A/cm2")
print(f"Degeneracy correction {100*degeneracy:.2f} %, "
      f"Debye length {debye/nm:.2f} nm")
print("finished without a failed check")
```

It prints:

```
Temperature 300 K, thermal voltage 0.02585 V
Oxide 10.0 nm, Cox 0.3453 uF/cm2
Relative permittivity: Si 11.7, oxide 3.9
Bulk doping 1.00e+17 cm^-3, ni 1.0e+10 cm^-3
Surface loss 0.40, decay 60 nm
Dit minimum 6.0e+11 /cm2/eV at psi 0.417 V
Dit doubles 0.30 V away from its minimum
Sweep 0.050 V/s, test signal 1.0 MHz
Depletion-model tests, largest relative error:
  corrected doping 2.0e-09
  overestimate 1+Cit/(Cox+Cs) 6.7e-10
  with inversion sheet 2.2e-08
Lagging traps: time 1.0 s, sweep 0.5 V/s
  Clf of same sweep, largest error 1.8e-08
  Clf of equilibrium sweep, largest error 22.5 %
Poisson solver against first integral: 2.0e-04
Worked point, psi = 0.40 V (full Poisson):
  VG above zero-charge reference 0.8606 V
  Chf 0.09763, Clf 0.13896 uF/cm2
  Cs 0.13612, Cit 0.09643 uF/cm2
  Dit 6.019e+11 /cm2/eV
  d(1/Chf^2)/dVG 113.920 cm4/uF2/V
  1-Clf/Cox 0.59758, 1-Chf/Cox 0.71727
  factor 0.83313, W 76.11 nm
  N_app 1.0578e+17, corrected 8.8124e+16 cm^-3
  true N(W) 8.8749e+16 cm^-3
psi V | W nm | factor | N_app, N_corr, N_true in 1e17 cm^-3
  0.08 |  30.78 | 0.7584 | 1.2677 0.9615 0.7605
  0.20 |  52.67 | 0.7875 | 1.0534 0.8295 0.8337
  0.30 |  65.62 | 0.8197 | 1.0472 0.8584 0.8660
  0.40 |  76.11 | 0.8331 | 1.0578 0.8812 0.8875
  0.50 |  85.12 | 0.8185 | 1.0971 0.8980 0.9032
  0.60 |  93.14 | 0.7757 | 1.1743 0.9109 0.9153
  0.85 | 110.29 | 0.4662 | 2.0783 0.9690 0.9364
Window psi 0.20 to 0.65 V:
  largest corrected error 0.92 %
  uncorrected excess 19.2 to 33.5 %
Trap cross section 1e-16 cm2, v 1e+07 cm/s
Trap response at test frequency, Dit at Fermi level: psi, omega*tau, shifts of Chf, N
  0.20 V, 1.44e+02, 0.529 %, -8.92 %
  0.25 V, 9.95e+02, 0.076 %, -1.83 %
  0.30 V, 6.89e+03, 0.011 %, -0.33 %
  0.40 V, 2.58e+05, 0.000 %, -0.01 %
At worked point: trap time 4.11e-02 s, dwell per kT 0.87 s
Cox read with 1.0 nm hole layer: -3.23 %
  shifts N by -0.94 %, W by -1.00 nm
Clf gain +1 % shifts N by -0.67 %
Oxide field at psi 0.65 V (zero-charge reference): 0.630 MV/cm
  log10 tunnel current in A/cm2, rough estimate: -42.8
  displacement current 7.44e-09 A/cm2
Degeneracy correction 0.12 %, Debye length 12.93 nm
finished without a failed check
```
